# When Does Electron Attachment to Vibrating HCl Become Exothermic?: test program

```python
"""
Result under test: e + HCl(v, J=0) -> H + Cl(-) first releases energy at v = 3.
D0  bond energy from v=0; A  electron affinity of Cl; De  well depth;
w   harmonic quantum (hbar*omega); B_v  bond energy left in level v.
Morse levels: sqrt(B_v) = sqrt(D0) - v*w/(2s), s = sqrt(De)
              = (sqrt(D0) + sqrt(D0 + w))/2.
Energy is released when B_v < A, i.e. v > 2s(sqrt(D0)-sqrt(A))/w.
The HCl curve is frozen-core CCSD(T)/cc-pVDZ; its levels are found on a grid
without assuming a Morse shape. Internal units are atomic, output is in eV.
"""
import os
for name in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[name] = "1"       # must be set before numpy is loaded

import numpy as np
import sympy as sp
from numpy.polynomial import Chebyshev
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigvalsh
from scipy.optimize import brentq
from pyscf import gto, scf, cc, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10      # angstrom
KB = const.k / const.e                                      # eV/K

# Inputs fixed by the problem, and rough typical plasma conditions
D0, A = 4.43, 3.61
T_GAS, T_VIB, T_ELECTRON = 500.0, 2000.0, 3.0                # K, K, eV
threshold = D0 - A

# Reduced mass; the mass number 35 is accurate enough for the chlorine atom
m_h = (const.m_p + const.m_e) / const.m_e
m_cl = 35 * const.atomic_mass / const.m_e
mu = m_h * m_cl / (m_h + m_cl)


def grid_levels(potential, lo, hi, n=120, J=0, count=6):
    """Vibrational energies in eV; lo, hi in angstrom, potential in hartree."""
    r = np.linspace(lo, hi, n) / BOHR
    h = r[1] - r[0]
    d = np.arange(n)[:, None] - np.arange(n)[None, :]
    safe = np.where(d == 0, 1, d)
    kinetic = np.where(d == 0, np.pi**2 / 3, 2.0 / safe**2)
    kinetic = kinetic * np.where(d % 2 == 0, 1.0, -1.0) / (2 * mu * h**2)
    v = potential(r) + J * (J + 1) / (2 * mu * r**2)
    return eigvalsh(kinetic + np.diag(v),
                    subset_by_index=[0, count - 1]) * HARTREE


def root_depth(w):
    return (np.sqrt(D0) + np.sqrt(D0 + w)) / 2


def critical_v(w):
    return 2 * root_depth(w) * (np.sqrt(D0) - np.sqrt(A)) / w


def morse_grid(w, depth):
    """Morse levels by diagonalization, in eV above the well bottom."""
    a = (w / HARTREE) * np.sqrt(mu / (2 * depth / HARTREE))
    centre = 1.28 / BOHR

    def potential(r):
        return depth / HARTREE * (1 - np.exp(-a * (r - centre)))**2
    return grid_levels(potential, 0.70, 3.00, n=220)


# Symbolic test of the partner-potential relation behind the Morse levels
x, a_s, c_s, P, Q = sp.symbols("x a c P Q", positive=True)


def partner(p, sign):
    W = p - Q * sp.exp(-a_s * x)
    return W**2 + sign * c_s * sp.diff(W, x)


relation = (partner(P, 1) - partner(P - c_s * a_s, -1)
            - P**2 + (P - c_s * a_s)**2)
assert sp.simplify(sp.expand(relation)) == 0


# Electronic energies
def ccsd_t(atom, basis, charge=0):
    mol = gto.M(atom=atom, basis=basis, charge=charge, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    solver = cc.CCSD(mf, frozen=5)
    solver.conv_tol = 1e-8
    solver.conv_tol_normt = 1e-5
    solver.kernel()
    assert mf.converged and solver.converged
    return solver.e_tot + solver.ccsd_t()


def hcl_energy(r, basis="cc-pvdz"):
    return ccsd_t(f"Cl 0 0 0; H 0 0 {r:.10f}", basis)


# The range reaches well past the turning points of the levels that are used
LO, HI, NODES = 0.76, 2.20, 12
angles = (np.arange(NODES) + 0.5) * np.pi / NODES
r_nodes = (LO + HI) / 2 + (HI - LO) / 2 * np.cos(angles)
e_nodes = np.array([hcl_energy(r) for r in r_nodes])
curve = Chebyshev.fit(r_nodes / BOHR, e_nodes, NODES - 1,
                      domain=[LO / BOHR, HI / BOHR])
r_eq = brentq(curve.deriv(1), 1.1 / BOHR, 1.5 / BOHR)
e_min = curve(r_eq)
force_constant = curve.deriv(2)(r_eq)
w = np.sqrt(force_constant / mu) * HARTREE

# The interpolated curve must reproduce an energy not used to build it
r_test = 1.41
fit_error = abs(curve(r_test / BOHR) - hcl_energy(r_test)) * HARTREE
assert fit_error < 1e-3


def hcl_potential(r):
    return curve(r) - e_min


# Moving both walls inward must leave the levels unchanged
levels = grid_levels(hcl_potential, LO, HI)
trimmed = grid_levels(hcl_potential, LO + 0.05, HI - 0.05, n=100)
assert np.max(np.abs(levels[:5] - trimmed[:5])) < 1e-4
excitation = levels - levels[0]

# Morse formula against diagonalization of the Morse potential
s = root_depth(w)
De = s**2
v = np.arange(6)
bond_left = (np.sqrt(D0) - v * w / (2 * s))**2
morse_numeric = morse_grid(w, De)
assert np.max(np.abs((De - morse_numeric) - bond_left)) < 1e-5
morse_excitation = D0 - bond_left

# Sign change: formula, Morse grid and computed HCl curve
v_star = critical_v(w)
first_formula = int(np.floor(v_star)) + 1
first_morse = int(np.argmax(De - morse_numeric < A))
first_curve = int(np.argmax(excitation > threshold))
first_harmonic = int(np.argmax(v * w > threshold))
assert first_formula == first_morse == first_curve == 3
assert first_harmonic == 3
morse_error = np.max(np.abs(morse_excitation[:4] - excitation[:4]))
assert morse_error < 0.02

# Taking 4.43 eV for the well depth changes the answer
first_wrong = int(np.argmax(D0 - morse_grid(w, D0) < A))
assert first_wrong == 2

# Range of harmonic quantum that leaves the Morse answer at v = 3
w_low = brentq(lambda q: critical_v(q) - 3, 0.1, 1.0)
w_high = brentq(lambda q: critical_v(q) - 2, 0.1, 1.0)
for q, level in ((w_low, 3), (w_high, 2)):
    e = morse_grid(q, root_depth(q)**2)
    assert abs(e[level] - e[0] - threshold) < 1e-5
assert w_low < w < w_high

# Threshold from computed energies, independent of the supplied D0 and A
big = "aug-cc-pvtz"
h_atom = scf.UHF(gto.M(atom="H", basis=big, spin=1, verbose=0))
e_h = h_atom.kernel()
e_anion = ccsd_t("Cl", big, charge=-1)
e_hcl = hcl_energy(r_eq * BOHR, big)
threshold_computed = (e_h + e_anion - e_hcl) * HARTREE - levels[0]
assert abs(threshold_computed - threshold) < 0.1

# Neglected rotation: which J make v = 2 or v = 1 exothermic?
J = np.arange(41)
rot = np.array([grid_levels(hcl_potential, LO, HI, n=100, J=int(j), count=3)
                for j in J])


def rotational_share(level):
    weight = (2 * J + 1) * np.exp(-(rot[:, level] - rot[0, level])
                                  / (KB * T_GAS))
    open_j = rot[:, level] - rot[0, 0] > threshold
    return int(J[np.argmax(open_j)]), weight[open_j].sum() / weight.sum()


j2, share2 = rotational_share(2)
j1, share1 = rotational_share(1)
assert 0 < share1 < share2 < 0.5

# Neglected electron energy: Maxwellian share above the v = 0 threshold
below = quad(lambda u: 2 / np.sqrt(np.pi) * np.sqrt(u) * np.exp(-u),
             0, threshold / T_ELECTRON)[0]
electron_share = 1 - below
assert electron_share > 0.5


def population_from_3(temperature):
    weight = np.exp(-excitation / (KB * temperature))
    return weight[3:].sum() / weight.sum()


print(f"Bond energy D0 (from v=0): {D0:.2f} eV")
print(f"Electron affinity A of Cl: {A:.2f} eV")
print(f"Threshold D0 - A from v=0: {threshold:.2f} eV")
print(f"CCSD(T)/aug-cc-pVTZ threshold: {threshold_computed:.3f} eV")
print(f"CCSD(T)/cc-pVDZ bond length: {r_eq * BOHR:.4f} angstrom")
print(f"Reduced mass: {mu * const.m_e / const.atomic_mass:.4f} u")
k_ev = force_constant * HARTREE / BOHR**2
print(f"Force constant: {k_ev:.2f} eV/angstrom^2")
print(f"Harmonic quantum w: {w:.4f} eV")
print(f"Interpolation error at {r_test:.2f} angstrom: {fit_error:.1e} eV")
print(f"sqrt(D0): {np.sqrt(D0):.4f} eV^(1/2)")
print(f"sqrt(A): {np.sqrt(A):.4f} eV^(1/2)")
print(f"s = sqrt(De): {s:.4f} eV^(1/2)")
print(f"Morse well depth De: {De:.3f} eV")
print(f"Step w/(2s) of sqrt(B_v): {w / (2 * s):.4f} eV^(1/2)")
print(f"Critical v*: {v_star:.3f} (no unit)")
print("Levels, all in eV: Morse excitation, bond left B_v, Morse release,")
print("  then excitation and release from the CCSD(T) curve")
for n in range(5):
    print(f"  v={n}: {morse_excitation[n]:.3f}, {bond_left[n]:.3f}, "
          f"{morse_excitation[n] - threshold:+.3f}; "
          f"{excitation[n]:.3f}, {excitation[n] - threshold:+.3f}")
print(f"Largest Morse error, v=0 to 3: {morse_error:.4f} eV")
print(f"First exothermic v, Morse formula: {first_formula}")
print(f"First exothermic v, CCSD(T) curve: {first_curve}")
print(f"First exothermic v, harmonic ladder: {first_harmonic}")
print(f"Harmonic release at v=2: {2 * w - threshold:+.3f} eV")
print(f"Harmonic release at v=3: {3 * w - threshold:+.3f} eV")
print(f"First v if 4.43 eV is misread as De: {first_wrong}")
print(f"Morse answer stays 3 for w from {w_low:.3f} to {w_high:.3f} eV")
print(f"Largest rounding error of D0 - A: {2 * 0.005:.2f} eV")
print(f"Rough gas temperature: {T_GAS:.0f} K")
print(f"Thermal energy kT of the gas: {KB * T_GAS:.4f} eV")
print(f"Lowest exothermic J in v=2, CCSD(T)/cc-pVDZ curve: {j2}")
print(f"Share of v=2 molecules at or above it: {100 * share2:.1f} %")
print(f"Lowest exothermic J in v=1, CCSD(T)/cc-pVDZ curve: {j1}")
print(f"Share of v=1 molecules at or above it: {100 * share1:.1e} %")
print(f"Rough electron temperature: {T_ELECTRON:.0f} eV")
print(f"Electrons above v=0 threshold: {100 * electron_share:.0f} %")
print(f"Rough vibrational temperature: {T_VIB:.0f} K")
print(f"Molecules in v>=3 at {T_VIB:.0f} K: "
      f"{100 * population_from_3(T_VIB):.2f} %")
print(f"Molecules in v>=3 at {T_GAS:.0f} K: "
      f"{100 * population_from_3(T_GAS):.1e} %")
print("tests ok")
```

Running it gives:

```
Bond energy D0 (from v=0): 4.43 eV
Electron affinity A of Cl: 3.61 eV
Threshold D0 - A from v=0: 0.82 eV
CCSD(T)/aug-cc-pVTZ threshold: 0.857 eV
CCSD(T)/cc-pVDZ bond length: 1.2899 angstrom
Reduced mass: 0.9796 u
Force constant: 32.80 eV/angstrom^2
Harmonic quantum w: 0.3741 eV
Interpolation error at 1.41 angstrom: 2.1e-05 eV
sqrt(D0): 2.1048 eV^(1/2)
sqrt(A): 1.9000 eV^(1/2)
s = sqrt(De): 2.1483 eV^(1/2)
Morse well depth De: 4.615 eV
Step w/(2s) of sqrt(B_v): 0.0871 eV^(1/2)
Critical v*: 2.352 (no unit)
Levels, all in eV: Morse excitation, bond left B_v, Morse release,
  then excitation and release from the CCSD(T) curve
  v=0: 0.000, 4.430, -0.820; 0.000, -0.820
  v=1: 0.359, 4.071, -0.461; 0.360, -0.460
  v=2: 0.703, 3.727, -0.117; 0.707, -0.113
  v=3: 1.031, 3.399, +0.211; 1.041, +0.221
  v=4: 1.345, 3.085, +0.525; 1.360, +0.540
Largest Morse error, v=0 to 3: 0.0092 eV
First exothermic v, Morse formula: 3
First exothermic v, CCSD(T) curve: 3
First exothermic v, harmonic ladder: 3
Harmonic release at v=2: -0.072 eV
Harmonic release at v=3: +0.302 eV
First v if 4.43 eV is misread as De: 2
Morse answer stays 3 for w from 0.292 to 0.441 eV
Largest rounding error of D0 - A: 0.01 eV
Rough gas temperature: 500 K
Thermal energy kT of the gas: 0.0431 eV
Lowest exothermic J in v=2, CCSD(T)/cc-pVDZ curve: 10
Share of v=2 molecules at or above it: 6.4 %
Lowest exothermic J in v=1, CCSD(T)/cc-pVDZ curve: 20
Share of v=1 molecules at or above it: 1.4e-03 %
Rough electron temperature: 3 eV
Electrons above v=0 threshold: 91 %
Rough vibrational temperature: 2000 K
Molecules in v>=3 at 2000 K: 0.25 %
Molecules in v>=3 at 500 K: 3.3e-09 %
tests ok
```
